# Comment on a vapour pressure obtained by averaging conformer free energies: test program

```python
# Result under test: for conformers with free energies G_i and equilibrium
# populations p_i, the mean sum(p_i G_i) exceeds the ensemble free energy
# G_ens = -RT ln sum exp(-G_i/RT) by T*S_mix, S_mix = -R sum(p_i ln p_i).
# Energies are in kJ/mol, entropies in kJ/(mol K) unless a label says otherwise.
# The example is a model precursor with two side-chain torsions (9 conformers);
# a one-torsion quantum model tests the division of states into conformers.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

R = const.R / 1000.0
T = 350.0
RT = R * T


def ensemble(G, temp=T):
    low = np.min(G)
    return low - R * temp * np.log(np.sum(np.exp(-(G - low) / (R * temp))))


def populations(G, temp=T):
    w = np.exp(-(G - np.min(G)) / (R * temp))
    return w / w.sum()


def mixing_entropy(p):
    return -R * np.sum(p * np.log(p))


# ---------- conformers of the model precursor ----------
gauche_H, gauche_S, clash_H = 3.0, -0.002, 8.0
states = list(itertools.product([0, 1, -1], repeat=2))
n_gauche = np.array([abs(a) + abs(b) for a, b in states])
clash = np.array([a * b == -1 for a, b in states], dtype=float)
H = gauche_H * n_gauche + clash_H * clash
S = gauche_S * n_gauche
G = H - T * S
N = len(G)
p = populations(G)
G_ens = ensemble(G)
G_mean = p @ G
S_mix = mixing_entropy(p)
n_eff = np.exp(S_mix / R)
assert abs(G_mean - G_ens - T * S_mix) < 1e-10

# Enthalpy and entropy from numerical temperature derivatives of G_ens
step = 0.05
slope = (ensemble(H - (T + step) * S, T + step)
         - ensemble(H - (T - step) * S, T - step)) / (2 * step)
S_ens = -slope
H_ens = G_ens + T * S_ens
assert abs(S_ens - (p @ S + S_mix)) < 1e-7
assert abs(H_ens - p @ H) < 1e-4

# Numerical minimization of the free-energy functional over all weights


def functional(theta):
    w = np.exp(theta - theta.max())
    w /= w.sum()
    return w @ G + RT * np.sum(w * np.log(w))


best = minimize(functional, np.zeros(N), method="BFGS")
w_best = np.exp(best.x - best.x.max())
w_best /= w_best.sum()
assert abs(best.fun - G_ens) < 1e-5
assert np.max(np.abs(w_best - p)) < 1e-3

# Ordering of the estimates for many random conformer sets
rng = np.random.default_rng(4)
for _ in range(500):
    trial = rng.uniform(0, 15, rng.integers(2, 30))
    mean = populations(trial) @ trial
    ens = ensemble(trial)
    assert ens < trial.min() < mean < ens + RT * np.log(len(trial))

# Lumping equal conformers into levels
levels, g = np.unique(np.round(G, 9), return_counts=True)
G_level = levels - RT * np.log(g)
P_level = populations(G_level)
mean_level = P_level @ G_level
assert abs(ensemble(G_level) - G_ens) < 1e-8
assert abs(G_mean - mean_level - RT * P_level @ np.log(g)) < 1e-8

# ---------- vapour pressure ----------
mu = -22.0
P0 = 1e5 / const.torr


def pressure(G_gas, mu_liquid=mu, temp=T):
    return P0 * np.exp(-(G_gas - mu_liquid) / (R * temp))


P_ens, P_low, P_mean = pressure(G_ens), pressure(G.min()), pressure(G_mean)
assert abs(P_ens / P_mean / n_eff - 1) < 1e-10

# Kinetic network: only all-trans evaporates or condenses; one torsion flips
# at a time over a random barrier; solve for steady partial pressures.
K = np.zeros((N, N))
for i in range(N):
    for j in range(i):
        if sum(a != b for a, b in zip(states[i], states[j])) == 1:
            top = max(G[i], G[j]) + rng.uniform(5, 15)
            for a, b in ((i, j), (j, i)):
                rate = np.exp(-(top - G[a]) / RT)
                K[b, a] += rate
                K[a, a] -= rate
source = np.zeros(N)
source[0] = pressure(G[0])
K[0, 0] -= 1.0
partial = np.linalg.solve(K, -source)
assert abs(partial.sum() / P_ens - 1) < 1e-8
assert np.max(np.abs(partial / partial.sum() - p)) < 1e-8

# Averaging in both phases: the liquid favours each gauche turn slightly
liquid_gain = 1.0
G_liq = G - liquid_gain * n_gauche
G_liq = G_liq + mu - ensemble(G_liq)
p_liq = populations(G_liq)
S_liq = mixing_entropy(p_liq)
P_both = pressure(G_mean, p_liq @ G_liq)
assert abs(P_both / P_ens - np.exp(-(S_mix - S_liq) / R)) < 1e-8

# ---------- one torsion, treated quantum mechanically ----------
inertia = 20.0                                  # amu angstrom^2
I_SI = inertia * const.atomic_mass * 1e-20
B = const.hbar**2 / (2 * I_SI) * const.N_A / 1000
V3, V1 = 13.0, 4.0


def V(x):
    return V3 / 2 * (1 + np.cos(3 * x)) + V1 / 2 * (1 + np.cos(x))


def thermo(E):
    F = ensemble(E)
    return F, (populations(E) @ E - F) / T


m = np.arange(-120, 121)
Hfull = np.diag(B * m**2 + (V3 + V1) / 2)
for k, amp in ((3, V3), (1, V1)):
    off = np.full(len(m) - k, amp / 4)
    Hfull += np.diag(off, k) + np.diag(off, -k)
E_full, C = np.linalg.eigh(Hfull)
F_full, S_full = thermo(E_full)

opts = {"xatol": 1e-10}
edge = minimize_scalar(lambda x: -V(x), bounds=(1.8, 2.4),
                       method="bounded", options=opts).x
x_g = minimize_scalar(V, bounds=(0.8, 1.4), method="bounded", options=opts).x
wells = [(edge, 2 * np.pi - edge), (0.0, edge), (2 * np.pi - edge, 2 * np.pi)]


def well_levels(a, b, nbasis=90, npts=1000):
    L = b - a
    dx = L / npts
    x = a + (np.arange(npts) + 0.5) * dx
    n = np.arange(1, nbasis + 1)
    f = np.sqrt(2 / L) * np.sin(np.outer(x - a, n) * np.pi / L)
    h = np.diag(B * (n * np.pi / L)**2) + f.T @ (V(x)[:, None] * f) * dx
    return np.linalg.eigvalsh(h)


F_w, S_w = np.array([thermo(well_levels(a, b)) for a, b in wells]).T
# Populations from the thermal density of the complete rotor
rho = (C * populations(E_full)) @ C.T
d = m[:, None] - m[None, :]
safe = np.where(d == 0, 1, d)
p_rotor = np.array([
    np.sum(rho * np.where(d == 0, b - a,
                          (np.sin(d * b) - np.sin(d * a)) / safe))
    / (2 * np.pi) for a, b in wells])
S_rot = mixing_entropy(p_rotor)
F_rot_mean = p_rotor @ F_w
# Tolerances allow for states near the barrier tops, shared between wells
assert np.max(np.abs(p_rotor - populations(F_w))) < 3e-3
assert abs(F_rot_mean - T * S_rot - F_full) < 0.02
assert abs(p_rotor @ S_w + S_rot - S_full) < 2e-4
assert T * S_rot > 50 * abs(F_rot_mean - T * S_rot - F_full)


def harmonic(x):
    curvature = -V3 / 2 * 9 * np.cos(3 * x) - V1 / 2 * np.cos(x)
    quantum = np.sqrt(2 * B * curvature)
    return V(x) + quantum / 2 + RT * np.log(1 - np.exp(-quantum / RT))


F_harm = ensemble(np.array([harmonic(np.pi), harmonic(x_g), harmonic(x_g)]))

# ---------- sizes of neglected effects ----------
common_error = 4.0
virial, diameter, molar_mass = -5e-3, 0.8e-9, 0.4
P_SI = P_ens * const.torr
gas_correction = virial * P_SI / (const.R * T)
speed = np.sqrt(8 * const.R * T / (np.pi * molar_mass))
density = P_SI / (const.k * T)
t_coll = 1 / (np.sqrt(2) * density * np.pi * diameter**2 * speed)
t_cross = const.h / (const.k * T) * np.exp(V(edge) / RT)

print(f"T = {T:.0f} K, RT = {RT:.4f} kJ/mol, conformers N = {N}")
print(f"gauche: H {gauche_H:.1f} kJ/mol, S {gauche_S*1000:.1f} J/(mol K)")
print(f"opposite-gauche extra H = {clash_H:.1f} kJ/mol")
print("level: G (kJ/mol), count, population of one, of level")
for lev, count, tot in zip(levels, g, P_level):
    print(f"  {lev:6.2f}  {count}  {tot/count:.4f}  {tot:.4f}")
print(f"G_ens = {G_ens:.3f} kJ/mol")
print(f"lowest conformer G = {G.min():.3f} kJ/mol")
print(f"weighted mean G = {G_mean:.3f} kJ/mol")
print(f"S_mix = {S_mix*1000:.3f} J/(mol K)")
print(f"T*S_mix = {T*S_mix:.3f} kJ/mol = {T*S_mix/const.calorie:.3f} kcal/mol")
print(f"RT ln N = {RT*np.log(N):.3f} kJ/mol")
print(f"n_eff = {n_eff:.3f}")
print(f"H_ens from derivative = {H_ens:.3f}, mean H = {p@H:.3f} kJ/mol")
print(f"S_ens from derivative = {S_ens*1000:.3f} J/(mol K)")
print(f"mean conformer S = {(p@S)*1000:.3f} J/(mol K)")
print(f"minimized functional = {best.fun:.3f} kJ/mol")
print(f"lumped levels: G_ens = {ensemble(G_level):.3f} kJ/mol")
print(f"lumped levels: mean G = {mean_level:.3f} kJ/mol")
print(f"liquid mu = {mu:.1f} kJ/mol, P0 = {P0:.2f} Torr")
print(f"P ensemble = {P_ens:.4f} Torr")
print(f"P kinetic network = {partial.sum():.4f} Torr")
print(f"P lowest conformer = {P_low:.4f} Torr")
print(f"P weighted mean = {P_mean:.4f} Torr")
print(f"liquid gauche gain = {liquid_gain:.1f} kJ/mol")
print(f"liquid S_mix = {S_liq*1000:.3f} J/(mol K)")
print(f"P with means in both phases = {P_both:.4f} Torr")
print(f"Rotor: I = {inertia:.0f} amu A^2, V3 = {V3:.0f}, V1 = {V1:.0f} kJ/mol")
print(f"Rotor: trans-gauche barrier = {V(edge):.2f} kJ/mol")
print(f"Rotor: F trans, gauche = {F_w[0]:.3f}, {F_w[1]:.3f} kJ/mol")
print(f"Rotor: p trans, gauche = {p_rotor[0]:.4f}, {p_rotor[1]:.4f}")
print(f"Rotor: F all levels = {F_full:.4f} kJ/mol")
print(f"Rotor: mean F of wells = {F_rot_mean:.4f} kJ/mol")
print(f"Rotor: T*S_mix = {T*S_rot:.4f} kJ/mol")
print(f"Rotor: mean - T*S_mix = {F_rot_mean-T*S_rot:.4f} kJ/mol")
print(f"Rotor: harmonic sum minus full = {F_harm-F_full:.4f} kJ/mol")
print(f"Common G error {common_error:.0f} kJ/mol (rough): P factor "
      f"{np.exp(common_error/RT):.2f}")
for h in (2.0, 4.0):
    alt = h * n_gauche + clash_H * clash - T * S
    print(f"gauche H {h:.0f} kJ/mol: n_eff "
          f"{np.exp(mixing_entropy(populations(alt))/R):.2f}, "
          f"P {pressure(ensemble(alt)):.3f} Torr")
for temp in (330.0, 380.0):
    pt = populations(H - temp * S, temp)
    print(f"T = {temp:.0f} K: n_eff = {np.exp(mixing_entropy(pt)/R):.3f}")
print(f"Rough virial {virial*1000:.0f} L/mol: B*P/RT = {gas_correction:.1e}")
print(f"Rough diameter {diameter*1e9:.1f} nm, mass {molar_mass*1000:.0f} g/mol")
print(f"Time between collisions = {t_coll:.1e} s")
print(f"Rough crossing time, well partition function omitted = {t_cross:.1e} s")
print("verified")
```

Running it gives:

```
T = 350 K, RT = 2.9101 kJ/mol, conformers N = 9
gauche: H 3.0 kJ/mol, S -2.0 J/(mol K)
opposite-gauche extra H = 8.0 kJ/mol
level: G (kJ/mol), count, population of one, of level
    0.00  1  0.4369  0.4369
    3.70  4  0.1225  0.4900
    7.40  2  0.0344  0.0687
   15.40  2  0.0022  0.0044
G_ens = -2.410 kJ/mol
lowest conformer G = 0.000 kJ/mol
weighted mean G = 2.389 kJ/mol
S_mix = 13.712 J/(mol K)
T*S_mix = 4.799 kJ/mol = 1.147 kcal/mol
RT ln N = 6.394 kJ/mol
n_eff = 5.203
H_ens from derivative = 1.944, mean H = 1.944 kJ/mol
S_ens from derivative = 12.439 J/(mol K)
mean conformer S = -1.272 J/(mol K)
minimized functional = -2.410 kJ/mol
lumped levels: G_ens = -2.410 kJ/mol
lumped levels: mean G = 0.265 kJ/mol
liquid mu = -22.0 kJ/mol, P0 = 750.06 Torr
P ensemble = 0.8943 Torr
P kinetic network = 0.8943 Torr
P lowest conformer = 0.3907 Torr
P weighted mean = 0.1719 Torr
liquid gauche gain = 1.0 kJ/mol
liquid S_mix = 14.999 J/(mol K)
P with means in both phases = 1.0440 Torr
Rotor: I = 20 amu A^2, V3 = 13, V1 = 4 kJ/mol
Rotor: trans-gauche barrier = 14.03 kJ/mol
Rotor: F trans, gauche = -3.012, -0.145 kJ/mol
Rotor: p trans, gauche = 0.5722, 0.2139
Rotor: F all levels = -4.6408 kJ/mol
Rotor: mean F of wells = -1.7855 kJ/mol
Rotor: T*S_mix = 2.8495 kJ/mol
Rotor: mean - T*S_mix = -4.6350 kJ/mol
Rotor: harmonic sum minus full = 0.2277 kJ/mol
Common G error 4 kJ/mol (rough): P factor 3.95
gauche H 2 kJ/mol: n_eff 6.07, P 1.139 Torr
gauche H 4 kJ/mol: n_eff 4.33, P 0.734 Torr
T = 330 K: n_eff = 5.027
T = 380 K: n_eff = 5.440
Rough virial -5 L/mol: B*P/RT = -2.0e-04
Rough diameter 0.8 nm, mass 400 g/mol
Time between collisions = 1.0e-07 s
Rough crossing time, well partition function omitted = 1.7e-11 s
verified
```
